\section*{Laguerre law for the inverse delay times of a chaotic cavity}

\section{What scale and symmetry determine}

An electron that enters a chaotic cavity through one of $N$ open channels is delayed before it leaves. The delays are the eigenvalues $\tau_1,\dots,\tau_N$ of the Hermitian matrix
\begin{equation}
Q=-i\hbar S^\dagger\frac{dS}{dE},
\label{Qdef}
\end{equation}
where $S(E)$ is the unitary $N\times N$ scattering matrix. They are called proper delay times. Let $\Delta$ be the mean level spacing of the closed cavity for one spin species. If the contacts are ideal and the crossing time is negligible, the one remaining time scale is the Heisenberg time
\begin{equation}
\tau_H=\frac{2\pi\hbar}{\Delta}.
\label{tauH}
\end{equation}
The joint distribution of the rates $\gamma_n=1/\tau_n$ can then depend on them through $\tau_H\gamma_n$ alone. If no basis of channels is preferred, the eigenvectors of $Q$ are random and the change to eigenvalues produces a repulsion $|\gamma_i-\gamma_j|^\beta$. Here $\beta=1$ with time-reversal symmetry (real symmetric Hamiltonian) and $\beta=2$ without it (complex Hermitian). For $\beta=1$ the matrix $Q$ itself is in general complex; the argument then applies to the real symmetric matrix $Q_s$ of (\ref{Qs}), which has the same eigenvalues. The form is therefore
\begin{equation}
P(\gamma)\propto\prod_{i<j}|\gamma_i-\gamma_j|^\beta\,F(\tau_H\gamma_1,\dots,\tau_H\gamma_N),
\label{form}
\end{equation}
with $F$ symmetric, and the mean delay is $\tau_H$ times a number depending on $N$ and $\beta$. The calculation below gives
\begin{equation}
F=\prod_i(\tau_H\gamma_i)^{\beta N/2}e^{-\beta\tau_H\gamma_i/2},\qquad
\frac{\langle\operatorname{tr}Q\rangle}{N}=\frac{\tau_H}{N}.
\label{result}
\end{equation}
This is a Laguerre ensemble. It holds for $M\to\infty$ internal states at fixed $N$. The proof uses a Cauchy ensemble of Hamiltonians; that Gaussian Hamiltonians share the limit is supported here by sampling, not by proof.

\section{Scattering matrix and delay matrix}

Let $H$ be the $M\times M$ Hamiltonian and $W$ the $M\times N$ coupling matrix, real for $\beta=1$ and independent of energy. Define
\begin{equation}
K=\pi W^\dagger(E-H)^{-1}W,\quad R=(1+iK)^{-1},\quad S=(1-iK)R=2R-1.
\label{SK}
\end{equation}
Since $K$ is Hermitian, $S$ is unitary. From $dR=-R\,(i\,dK)\,R$ we get $dS/dE=-2iRK'R$, where the prime is an energy derivative. Functions of $K$ commute, so $S^\dagger R=R^\dagger R^{-1}R=R^\dagger$. Hence
\begin{equation}
Q=-2\hbar R^\dagger K'R=2\pi\hbar R^\dagger W^\dagger(E-H)^{-2}WR .
\label{QR}
\end{equation}
Let $G=(E-H+i\pi WW^\dagger)^{-1}$. The identity
\[
(E-H+i\pi WW^\dagger)(E-H)^{-1}W=W(1+iK)
\]
shows that $(E-H)^{-1}WR=GW$, and therefore
\begin{equation}
Q=2\pi\hbar\,W^\dagger G^\dagger GW .
\label{Qpos}
\end{equation}
All proper delays are thus non-negative in this model. Moreover $G-G^\dagger=G\,[(G^\dagger)^{-1}-G^{-1}]\,G^\dagger=-2\pi i\,GWW^\dagger G^\dagger$, so that
\begin{equation}
\operatorname{tr}Q=i\hbar\operatorname{tr}(G-G^\dagger)=2\pi\hbar\,\nu,\qquad
\nu=-\frac1\pi\operatorname{Im}\operatorname{tr}G .
\label{dos}
\end{equation}
The total delay measures the density of states $\nu$ of the open cavity. This is why a mean density $1/\Delta$ leads to a mean total delay $\tau_H$.

\section{An ensemble that can be integrated}

Take $\pi WW^\dagger=\lambda\mathcal P$, where $\mathcal P$ projects on the first $N$ sites, and
\begin{equation}
P(H)\propto\det(\lambda^2+H^2)^{-a},\qquad a=\frac{\beta(M-1)}2+1 .
\label{cauchy}
\end{equation}
Write the levels as $E_j=\lambda\tan(\phi_j/2)$. Their repulsion contains
\[
E_i-E_j=\frac{\lambda\sin[(\phi_i-\phi_j)/2]}{\cos(\phi_i/2)\cos(\phi_j/2)},
\]
and $dE_j=\tfrac12\lambda\cos^{-2}(\phi_j/2)\,d\phi_j$. Together these give $\cos^{-\beta(M-1)-2}(\phi_j/2)$ for each level, which the weight (\ref{cauchy}) cancels. What remains is $\prod_{i<j}|\sin[(\phi_i-\phi_j)/2]|^\beta$, the circular ensemble, with uniform phase density $M/2\pi$. At $E=0$, where $dE=\lambda\,d\phi/2$, this means
\begin{equation}
\Delta=\frac{\pi\lambda}{M},\qquad \tau_H=\frac{2M\hbar}{\lambda}.
\label{spacing}
\end{equation}

Work at $E=0$ and set $g=\lambda H^{-1}$. Its eigenvalues are $\cot(\phi_j/2)=\tan[(\pi-\phi_j)/2]$. The circular ensemble is unchanged by $\phi_j\to\pi-\phi_j$, and $g$ has the eigenvectors of $H$, so
\begin{equation}
P(g)\propto\det(1+g^2)^{-a}.
\label{Pg}
\end{equation}
Split $g$ into blocks, with index 1 for the $N$ contact sites and 2 for the other $m=M-N$. Then $K=-g_{11}$ and $K'=-(g^2)_{11}/\lambda=-(g_{11}^2+g_{12}g_{21})/\lambda$. Define
\begin{equation}
D=(1+g_{11}^2)^{1/2},\quad b=D^{-1}g_{12},\quad V=D(1-ig_{11})^{-1}.
\label{bdef}
\end{equation}
The matrix $V$ is unitary, and $V^2=(1+ig_{11})(1-ig_{11})^{-1}=S$. Because $R=(1-ig_{11})^{-1}=D^{-1}V$, equation (\ref{QR}) becomes $Q=V^\dagger Q_sV$ with
\begin{equation}
Q_s=\frac{2\hbar}{\lambda}\left[\frac{g_{11}^2}{1+g_{11}^2}+bb^\dagger\right].
\label{Qs}
\end{equation}
$Q_s$ has the same eigenvalues as $Q$, and it is real for $\beta=1$. The first term in the bracket has eigenvalues between 0 and 1. The second will turn out to be of order $M$.

\section{Separation of the scattering matrix from the delays}

We need the distribution of $b$. The block formula for determinants gives
\begin{equation}
\det(1+ig)=\det(1+ig_{11})\det\!\left[1+ig_{22}+g_{21}(1+ig_{11})^{-1}g_{12}\right],
\label{schur}
\end{equation}
where the plus sign comes from $-(i)^2$. Insert $g_{12}=Db$ and $(1+ig_{11})^{-1}=(1-ig_{11})D^{-2}$:
\[
g_{21}(1+ig_{11})^{-1}g_{12}=b^\dagger b-ib^\dagger g_{11}b .
\]
The imaginary part is removed by a shift of $g_{22}$. Put
\begin{equation}
A=1+b^\dagger b,\qquad g_{22}=b^\dagger g_{11}b+A^{1/2}yA^{1/2},
\label{shift}
\end{equation}
so that the last determinant in (\ref{schur}) is $\det A\,\det(1+iy)$.

Two Jacobians are needed. Each of the $m$ columns of $g_{12}$ is multiplied by $D$ and has $\beta$ real components per entry, so $dg_{12}=(\det D)^{\beta m}db$. For an $n\times n$ Hermitian (or real symmetric) matrix,
\begin{equation}
X\to CXC^\dagger\quad\Rightarrow\quad dX\to|\det C|^{\beta(n-1)+2}dX .
\label{jac}
\end{equation}
For diagonal $C$ the entry $X_{ij}$ is scaled by $c_ic_j$. Each $c_i$ then occurs $\beta$ times for each of $n-1$ off-diagonal entries and twice for the diagonal one. A general $C$ is a diagonal matrix between two rotations, which preserve volume. With $n=m$ and $C=A^{1/2}$, the Jacobian of (\ref{shift}) is $(\det A)^{\beta(m-1)/2+1}$.

Since $\det(1+g^2)=|\det(1+ig)|^2$, collecting powers gives
\begin{equation}
P(g_{11},b,y)\propto\det(1+g_{11}^2)^{-a+\beta m/2}\,
\det(1+b^\dagger b)^{-c}\,\det(1+y^2)^{-a},
\label{factor}
\end{equation}
with
\begin{equation}
c=2a-\frac{\beta(m-1)}2-1=\frac{\beta(M+N-1)}2+1 .
\label{cdef}
\end{equation}
The three matrices are independent. The exponent of the first factor is $-[\beta(N-1)/2+1]$, so $g_{11}$ is again a Cauchy matrix, now of size $N$. Its Cayley transform $S$ therefore belongs to the circular ensemble. In particular $\langle S\rangle=0$, which is the meaning of an ideal contact. The matrix $b$ is independent of $S$.

\section{From the coupling block to the Laguerre law}

Let $w=bb^\dagger$ and assume $m\geq N$, so that $w$ is invertible. The volume $db$ induces a measure $f(w)\,dw$. Under $b\to Cb$ the volume $db$ is multiplied by $|\det C|^{\beta m}$ and $dw$ by (\ref{jac}) with $n=N$. Comparing the two at $w=CC^\dagger$ gives
\begin{equation}
f(w)\propto(\det w)^{\beta(m-N+1)/2-1}.
\label{fw}
\end{equation}
Now take $x=w^{-1}$. From $dw=-x^{-1}dx\,x^{-1}$ and (\ref{jac}), the Jacobian is $(\det x)^{-\beta(N-1)-2}$. Also $\det(1+b^\dagger b)=\det(1+w)=\det(1+x)/\det x$. The total power of $\det x$ is
\[
-\frac{\beta(M-2N+1)}2+1-\beta(N-1)-2+\frac{\beta(M+N-1)}2+1=\frac{\beta N}2 .
\]
Thus, at every finite $M\ge2N$,
\begin{equation}
P(x)\propto(\det x)^{\beta N/2}\det(1+x)^{-\beta(M+N-1)/2-1}.
\label{finite}
\end{equation}

Set $x=z/M$ and let $M\to\infty$ at fixed $z$. The last factor tends to $\exp(-\beta\operatorname{tr}z/2)$. In (\ref{Qs}), $bb^\dagger=Mz^{-1}$ is of order $M$, and the bounded term drops out. With (\ref{spacing}),
\begin{equation}
Q_s^{-1}\to\frac{\lambda}{2\hbar M}\,z=\frac z{\tau_H}.
\label{limit}
\end{equation}
The matrix $\Lambda=Q_s^{-1}$ therefore has density $(\det\Lambda)^{\beta N/2}e^{-\beta\tau_H\operatorname{tr}\Lambda/2}$. An infinitesimal rotation $\delta\theta_{ij}$ of its eigenvectors changes $\Lambda_{ij}$ by $(\gamma_j-\gamma_i)\delta\theta_{ij}$, with $\beta$ real components. Each pair hence contributes $|\gamma_i-\gamma_j|^\beta$ to the volume element, and
\begin{equation}
P(\gamma)\propto\prod_{i<j}|\gamma_i-\gamma_j|^\beta
\prod_i\gamma_i^{\beta N/2}e^{-\beta\tau_H\gamma_i/2}.
\label{laguerre}
\end{equation}
In this limit the delays are independent of $S$.

For one channel and $\beta=2$ the delay density is $P(\tau)=\tau_H^2\tau^{-3}e^{-\tau_H/\tau}$. It peaks at $\tau_H/3$, while its mean is $\tau_H$: rare long delays carry much of the average. For general $N$, one rate can approach zero with density $\gamma^{\beta N/2}$ while the others stay finite. Since $d\gamma=-d\tau/\tau^2$, the density of a proper delay falls as $\tau^{-2-\beta N/2}$ at large $\tau$. More channels make long trapping rarer.

\section{Mean delay and its fluctuations}

Moments follow from total derivatives. The density (\ref{laguerre}) vanishes at $\gamma_i=0$ and at infinity, so $\int\sum_i\partial P/\partial\gamma_i=0$, or
\begin{equation}
\left\langle\sum_{i\ne j}\frac{\beta}{\gamma_i-\gamma_j}
+\frac{\beta N}2\sum_i\frac1{\gamma_i}-\frac{\beta N\tau_H}2\right\rangle=0 .
\label{ward}
\end{equation}
The first sum cancels in pairs. With $T_1=\sum_i\gamma_i^{-1}=\operatorname{tr}Q$, we obtain
\begin{equation}
\langle T_1\rangle=\tau_H,\qquad \frac{\langle\operatorname{tr}Q\rangle}N=\frac{\tau_H}N .
\label{mean}
\end{equation}

The same method gives the size of the finite-$M$ correction. Apply $\sum_i\partial_{x_i}(1+x_i)$ to the eigenvalue density of (\ref{finite}). The repulsion now contributes $\beta N(N-1)/2$, and
\[
N+\frac{\beta N(N-1)}2+\frac{\beta N}2\left(N+\Big\langle\sum_i\frac1{x_i}\Big\rangle\right)-Nc=0 ,
\]
hence $\langle\operatorname{tr}bb^\dagger\rangle=M-N$. If $e^{i\theta}$ is an eigenvalue of $S$, the bounded term in (\ref{Qs}) has eigenvalue $\sin^2(\theta/2)$, whose average over a uniform phase is $1/2$. Adding $N/2$ gives, for the Cauchy ensemble,
\begin{equation}
\langle\operatorname{tr}Q\rangle=\frac{2\hbar}\lambda\left(M-\frac N2\right)=\tau_H\left(1-\frac N{2M}\right).
\label{meanM}
\end{equation}

For the variance let $T_2=\sum_i\gamma_i^{-2}$. Inserting $\gamma_i^{-1}$ under the derivative requires $\gamma^{\beta N/2-1}\to0$ at the origin, that is $\beta N>2$. The repulsion term is
\[
\beta\sum_{i\ne j}\frac1{\gamma_i(\gamma_i-\gamma_j)}=-\frac\beta2\sum_{i\ne j}\frac1{\gamma_i\gamma_j}=-\frac\beta2(T_1^2-T_2),
\]
after symmetrizing in $i$ and $j$. Inserting $T_1$ instead gives a second relation. Together,
\begin{align}
\left(\frac{\beta N}2+\frac\beta2-1\right)\langle T_2\rangle-\frac\beta2\langle T_1^2\rangle&=\frac{\beta\tau_H^2}2,\label{w1}\\
-\langle T_2\rangle+\frac{\beta N}2\langle T_1^2\rangle&=\frac{\beta N\tau_H^2}2.\label{w2}
\end{align}
Write $\mathcal V=\langle T_1^2\rangle-\tau_H^2$. Equation (\ref{w2}) gives $\langle T_2\rangle=\beta N\mathcal V/2$. Substituting in (\ref{w1}) and dividing by $\beta/2$,
\[
\mathcal V\left[N\left(\frac{\beta N}2+\frac\beta2-1\right)-1\right]=2\tau_H^2 .
\]
The bracket equals $(N+1)(\beta N/2-1)$, so
\begin{equation}
\frac{\operatorname{Var}(\operatorname{tr}Q)}{\tau_H^2}=\frac4{(N+1)(\beta N-2)},\qquad\beta N>2 .
\label{var}
\end{equation}
For $\beta N\le2$ the tail $\tau^{-2-\beta N/2}$ makes the second moment diverge. For large $N$ the relative rms fluctuation of the total delay is $2/(\sqrt\beta N)$.

\section{Contacts that reflect}

Let $\pi WW^\dagger=\kappa\lambda\mathcal P$ with $0<\kappa<1$, and let $K$ keep its meaning at $\kappa=1$. Then $S_\kappa=(1-i\kappa K)/(1+i\kappa K)$. An eigenvalue $k$ of $K$ has the density $1/[\pi(1+k^2)]$. Closing the contour in the lower half plane, where $S_\kappa$ is analytic, gives $\langle S_\kappa\rangle=(1-\kappa)/(1+\kappa)$ and the contact transmission
\begin{equation}
\mathcal T=1-|\langle S_\kappa\rangle|^2=\frac{4\kappa}{(1+\kappa)^2}.
\label{trans}
\end{equation}
From (\ref{QR}), with $R_\kappa=(1+i\kappa K)^{-1}$, the new delay matrix is $Q_\kappa=\kappa R_\kappa^\dagger(1-iK)Q(1+iK)R_\kappa$. Its trace is
\begin{equation}
\operatorname{tr}Q_\kappa=\operatorname{tr}\left[\frac{\kappa(1+K^2)}{1+\kappa^2K^2}\,Q_s\right].
\label{Qk}
\end{equation}
For large $M$, $Q_s$ is independent of $K$ and its average is $\tau_H/N$ times the unit matrix. The average of the prefactor is
\[
\int_{-\infty}^{\infty}\frac{dk}{\pi(1+k^2)}\,\frac{\kappa(1+k^2)}{1+\kappa^2k^2}=1 .
\]
The mean total delay is therefore unchanged at leading order. The Laguerre law is not: the prefactor ranges from $\kappa$ (prompt reflection) to $1/\kappa$ (trapping), and the delays become correlated with $S_\kappa$.

\section{Sampling of Hamiltonians}

The finite-size theory was first compared with Cauchy matrices of size $M=6$ with $N=2$. The sampled $\langle\operatorname{tr}Q\rangle/\tau_H$ is 0.831 for $\beta=1$ and 0.832 for $\beta=2$, against 0.833 from (\ref{meanM}).

The universality claim was tested on 6000 Gaussian Hamiltonians for each $\beta$, with $M=100$ and $\langle|H_{ij}|^2\rangle=\lambda^2/M$ off the diagonal. At the band centre their semicircle density is $M/(\pi\lambda)$, as in (\ref{spacing}). Agreement is measured by the largest difference between cumulative distributions, taken for the smallest and the largest rate; the worse value is quoted. Sampling noise is of order $1/\sqrt{6000}\approx0.013$. For $N=2$ the distance to (\ref{laguerre}) is 0.011 for $\beta=1$ and 0.014 for $\beta=2$. Replacing the exponent $\beta N/2$ by half its value raises these to 0.21 and 0.33. For $N=4$ the distances are 0.015 and 0.026, relative to a finite sample of the Laguerre ensemble. The second value exceeds what sampling noise allows (probability about 0.003) and is a residual deviation at $M=100$.

The mean total delay for $N=4$ is $0.988\,\tau_H$ and $0.989\,\tau_H$ for $\beta=1$ and 2. The deficit of about 1\% is compatible with a correction of order $N/M=0.04$, but sampling error was not separated from it. For $\beta=2$ the sampled variance is 0.127, against $2/15=0.133$ from (\ref{var}).

At $\mathcal T=0.5$, with $N=4$ and $\beta=2$, the distance to the Laguerre law rises to 0.98, so at least one of the two extreme rates has almost no overlap with its ideal distribution. The mean total delay is still $0.988\,\tau_H$, as (\ref{Qk}) predicts at leading order.

\section{A gallium arsenide quantum dot}

Consider a GaAs/AlGaAs dot of area $\mathcal A=250\,000$ nm$^2$, effective mass $m^*=0.067\,m_e$, and two point contacts with two open modes each. Then $N=4$ per spin. A field of 50 mT puts about three flux quanta $h/e$ through the dot, and we take $\beta=2$. A two-dimensional parabolic band has $m^*\mathcal A/(2\pi\hbar^2)$ states per unit energy and spin, so
\[
\Delta=\frac{2\pi\hbar^2}{m^*\mathcal A}=28.6\ \mu\mathrm{eV},\qquad
\tau_H=\frac h\Delta=144.7\ \mathrm{ps},\qquad
\frac{\tau_H}4=36.2\ \mathrm{ps}.
\]
Equation (\ref{var}) gives a relative rms of $\sqrt{2/15}=36.5\%$, or 13.2 ps for $\operatorname{tr}Q/N$. With time-reversal symmetry intact and $N$ fixed it would be $\sqrt{2/5}=63.2\%$, or 22.9 ps. Individual delays spread more widely: the median shortest of the four is 9 ps and the median longest 75 ps.

The dot parameters are rough values for devices of this type, with electron density $3\times10^{11}$ cm$^{-2}$, mobility $10^6$ cm$^2$/Vs and temperature 50 mK. Several assumptions are well met: the mean free path is about 9 $\mu$m and the cyclotron radius 1.8 $\mu$m, against a side of 0.5 $\mu$m. The Zeeman energy, 1.3 $\mu$eV, is small beside the escape width $\hbar N/\tau_H=18$ $\mu$eV. For a rough dephasing time of 1 ns, the mean delay is 4\% of it; modelled as a uniform decay rate, it lowers the zero-temperature variance by about 9\%. The crossing time of 2.1 ps is 6\% of the mean delay but nearly a quarter of the median shortest one, so the short-delay end is the least secure part of the distribution. A regular dot shape would undermine the assumption of chaos itself.

Temperature matters more. Averaging $\operatorname{tr}Q$ over the Fermi window at 50 mK, in a sample of 1500 Gaussian Hamiltonians with $M=60$, leaves 0.47 of the variance, with sizeable sampling error. For $\beta=2$ and $M\to\infty$ the variance is $2\tau_H^2\int_0^\infty dt\,(u/\sinh u)^2\int_{\max(0,1-t)}^1dx\,[x/(x+t)]^N$ with $u=\pi k_BT\tau_Ht/\hbar$ (quoted without derivation; it gives $2/15$ at $T=0$). The fraction is then 0.52, and the rms falls from 13 ps to about 9.5 ps. In the Gaussian sample with $M=100$, contacts with $\mathcal T=0.9$ instead of 1 raise the zero-temperature variance by a factor 1.19, again with sizeable sampling error. Averaging (\ref{Qk}) at large $M$ gives the factor $[1-(1-\mathcal T)^{N+1}]/\mathcal T^2=1.23$ for $\beta=2$.

The largest neglected energy is charging. An isolated disc of the same area embedded in bulk GaAs (permittivity 12.9) has capacitance $C=0.258$ fF and $e^2/C=0.62$ meV, some 22 level spacings. A free surface 100 nm above the disc would lower $C$ to about 0.18 fF, and a metal gate at that distance would raise it to about 0.56 fF. By (\ref{dos}), the density of states acts in a mean-field description as a capacitance $C_q=2e^2\nu$ in series with $C$, where 2 counts spin. Its mean is 11.2 fF. At zero temperature, raising $\nu$ by one rms increases the series capacitance by about 0.6\%, and lowering it by one rms reduces the capacitance by about 1.3\%; half the difference between the two cases is 0.9\% of the mean-density value. For this value of $C$ the 36.5\% fluctuation is thus strongly screened; a nearby gate, which increases $C$, would weaken the screening. Charging also decides which average is measured. The values 36.2 ps and 36.5\% refer to sampling uniform in energy. A gate-voltage sweep obeys $e\,dV_g=(1+C_q/C)\,dE$, so for $C_q\gg C$ it weights each configuration by $\nu$; the mean delay becomes $\langle T_1^2\rangle/(N\tau_H)=(17/15)\times36.2\approx41$ ps and the spread widens. Interaction effects beyond this mean-field estimate are not included. The numerical output below lists the remaining values.

\section*{Computed values}
\begin{verbatim}
Q: largest relative error of the two formulas = 2.1e-09
Cauchy M=6 N=2 beta=1: CDF distance = 0.0099, split by S = 0.0097
Cauchy M=6 N=2 beta=1: <tr Q>/tau_H = 0.831 (formula 0.833)
Cauchy M=6 N=2 beta=2: CDF distance = 0.0059, split by S = 0.0132
Cauchy M=6 N=2 beta=2: <tr Q>/tau_H = 0.832 (formula 0.833)
Gaussian H: M = 100, samples per beta = 6000
Gaussian H: counted spacing / (pi lambda/M) = 1.0105
Gaussian N=2 beta=1: CDF distance to Laguerre = 0.0109, to wrong exponent = 0.211
Gaussian N=4 beta=1: CDF distance to Laguerre = 0.0154
Gaussian N=4 beta=1: <tr Q>/tau_H = 0.9881
Exact N=4 beta=1: Var(tr Q)/tau_H^2 = 2/5 = 0.4000
Gaussian N=2 beta=2: CDF distance to Laguerre = 0.0136, to wrong exponent = 0.328
Gaussian N=4 beta=2: CDF distance to Laguerre = 0.0264
Gaussian N=4 beta=2: <tr Q>/tau_H = 0.9886
Exact N=4 beta=2: Var(tr Q)/tau_H^2 = 2/15 = 0.1333
Gaussian N=4 beta=2: sampled Var(tr Q)/tau_H^2 = 0.1269
Transmission 0.5, N=4 beta=2: CDF distance = 0.984, <tr Q>/tau_H = 0.9875
Dot area = 250000 nm^2, side = 500 nm
Mass = 0.067 m_e, density = 3.0e+11 cm^-2
Mobility = 1.0e+06 cm2/Vs, T = 0.050 K, B = 0.050 T
Level spacing per spin = 28.58 ueV
Heisenberg time = 144.7 ps
Channels per spin N = 4, mean delay = 36.17 ps = 0.0362 ns
rms of tr Q/N, beta=1: 22.88 ps (63.2 % of mean)
rms of tr Q/N, beta=2: 13.21 ps (36.5 % of mean)
Median shortest proper delay, beta=2: Laguerre 9.2 ps, Hamiltonian 9.3 ps
Median longest proper delay, beta=2: Laguerre 75.0 ps, Hamiltonian 73.3 ps
Escape width hbar/mean delay = 18.20 ueV
Thermal energy kT = 4.31 ueV
Thermal variance / zero-temperature variance = 0.47
Transmission 0.9: variance / ideal variance = 1.19
Isolated-disc capacitance = 0.258 fF, charging energy e^2/C = 0.622 meV
Quantum capacitance, both spins = 11.21 fF
Relative capacitance fluctuation, T=0 = 0.94 %
Fermi velocity = 2.37e+07 cm/s, Fermi energy = 10.72 meV
Crossing time = 2.11 ps, crossing time/mean delay = 0.058
Mean free path = 9037 nm
Dephasing time (rough) = 1000 ps, mean delay/dephasing time = 0.036
Flux through dot = 3.02 h/e
Cyclotron radius = 1807 nm
Zeeman energy = 1.27 ueV
Spin-orbit length (rough) = 5000 nm, (side/length)^2 = 0.010
Nonparabolicity scale E_F/E_gap = 0.0071
\end{verbatim}
